**Keating internal strain and its effect on tight-binding valence states**

For a small shear $e=\varepsilon_{xy}$ of a zincblende crystal with cubic edge $a$, the cations shift relative to the anions by $u_z=-\zeta ae/2$, with $\zeta=(\alpha-\beta)/(\alpha+\beta)$. Here $\alpha$ and $\beta$ are the Keating bond-stretching and angle-bending constants. The program relaxes all atoms of an eight-atom cell and asserts this law for several force constants, a general small strain and simple shear. It also asserts the finite-shear equation, the relaxed and clamped shear moduli, the valence splitting formula, and the agreement of supercell and primitive-cell bands. For rough GaAs-like constants at 1% engineering shear, the output gives $\zeta=0.63997$ against 0.64 from the formula. The spinless valence splitting is $-42.7$ meV with relaxed coordinates and $+27.4$ meV with clamped ones, so the order of the states reverses in this model. Further lines size Coulomb forces, spin-orbit coupling, an on-site field, the hopping exponent and a changed $\beta$.

## Numerical check

```python
"""Internal strain of sheared zincblende in the Keating valence force field.

Result under test: for a small shear e = eps_xy the cation sublattice moves by
    u_z = -zeta*a*e/2,   zeta = (alpha-beta)/(alpha+beta),
relative to the anions, beyond the affine positions. The cation lies at
+(a/4)(1,1,1) from the anion; alpha and beta are the bond-stretching and
angle-bending constants and a is the cubic edge. The relaxed bonds then
enter an sp3 tight-binding Hamiltonian, whose valence splitting is tested.
Lengths are in nm and energies in eV; force constants are entered in N/m.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc

a = 0.565
d0 = np.sqrt(3) * a / 4
ALPHA, BETA = 41.0, 9.0
NM_TO_EV = 1e-18 / const.e              # N/m to eV/nm^2
GPA = const.e * 1e18                    # eV/nm^3 to GPa
rng = np.random.default_rng(4)

# Eight-atom cell: atoms 0-3 are anions, 4-7 are cations.
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
frac = np.vstack([fcc, fcc + 0.25])
table = []
for i, j in product(range(4), range(4, 8)):
    for s in product((-1, 0, 1), repeat=3):
        v = a * (frac[j] + np.array(s) - frac[i])
        if np.linalg.norm(v) < 1.01 * d0:
            table.append((i, tuple(int(c) for c in np.sign(v)), j, s))
table.sort()                            # same bond order at every anion
assert len(table) == 16
start = np.array([b[0] for b in table])
end = np.array([b[2] for b in table])
shift = np.array([b[3] for b in table], float)
signs = np.array([b[1] for b in table[:4]], float)
angles = []
for atom in range(8):
    mine = [n for n in range(16) if atom in (start[n], end[n])]
    angles += [(p, q, atom) for p, q in combinations(mine, 2)]
P, Q, centre = np.array(angles).T
assert len(P) == 48


def bond_vectors(x, F):
    return x[end] + a * shift @ F.T - x[start]


def keating(x, F, alpha=ALPHA, beta_anion=BETA, beta_cation=None):
    """Energy (eV) and gradient (eV/nm) of the eight-atom cell."""
    if beta_cation is None:
        beta_cation = beta_anion
    r = bond_vectors(x, F)
    c = 3 * NM_TO_EV / (8 * d0**2)
    stretch = np.sum(r * r, axis=1) - d0**2
    bend = np.sum(r[P] * r[Q], axis=1) + d0**2 / 3
    kb = c * np.where(centre < 4, beta_anion, beta_cation)
    energy = c * alpha * np.sum(stretch**2) + np.sum(kb * bend**2)
    g = 4 * c * alpha * stretch[:, None] * r
    np.add.at(g, P, (2 * kb * bend)[:, None] * r[Q])
    np.add.at(g, Q, (2 * kb * bend)[:, None] * r[P])
    grad = np.zeros((8, 3))
    np.add.at(grad, end, g)
    np.add.at(grad, start, -g)
    return energy, grad


def relax(F, *constants):
    """Newton relaxation of all atoms from randomly perturbed positions."""
    x = a * frac @ F.T + 1e-3 * rng.normal(size=(8, 3))
    h = 1e-4
    for iteration in range(30):
        grad = keating(x, F, *constants)[1].ravel()
        if np.max(np.abs(grad)) < 1e-10:
            break
        hessian = np.zeros((24, 24))
        for n in range(24):
            dx = np.zeros(24)
            dx[n] = h
            dx = dx.reshape(8, 3)
            hessian[n] = (keating(x + dx, F, *constants)[1]
                          - keating(x - dx, F, *constants)[1]).ravel() / (2*h)
        hessian = (hessian + hessian.T) / 2
        step = np.linalg.lstsq(hessian, -grad, rcond=1e-7)[0]
        x = x + step.reshape(8, 3)
    residual = np.max(np.abs(keating(x, F, *constants)[1]))
    assert residual < 1e-10
    return x, iteration, residual


def primitive_bonds(x, F):
    """Four bonds of one anion, after checking that all anions agree."""
    r = bond_vectors(x, F).reshape(4, 4, 3)
    assert np.max(np.abs(r - r[0])) < 1e-9
    return r[0]


def shear(e):
    F = np.eye(3)
    F[0, 1] = F[1, 0] = e
    return F


def measured_zeta(e, *constants):
    F = shear(e)
    u = primitive_bonds(relax(F, *constants)[0], F).mean(axis=0)
    return -2 * u[2] / (a * e)


# Gradient against a finite difference of the energy.
x_test = a * frac + 0.005 * rng.normal(size=(8, 3))
way = rng.normal(size=(8, 3))
slope = (keating(x_test + 1e-6*way, np.eye(3))[0]
         - keating(x_test - 1e-6*way, np.eye(3))[0]) / 2e-6
exact_slope = np.sum(keating(x_test, np.eye(3))[1] * way)
assert abs(slope - exact_slope) < 1e-5 * max(1, abs(exact_slope))

# Internal strain for several force constants and for unequal angle terms.
for al, be in [(41, 9), (50, 50), (30, 3), (20, 25)]:
    assert abs(measured_zeta(1e-4, al, be) - (al - be) / (al + be)) < 1e-6
zeta = (ALPHA - BETA) / (ALPHA + BETA)
assert abs(measured_zeta(1e-4, ALPHA, 6.0, 12.0) - zeta) < 1e-6

# General small strain, and simple shear with its rotation.
eps = 1e-5 * np.array([[.7, 1., -.6], [1., -.4, .8], [-.6, .8, .5]])
F = np.eye(3) + eps
u = primitive_bonds(relax(F)[0], F).mean(axis=0)
u_law = -zeta * a / 2 * np.array([eps[1, 2], eps[0, 2], eps[0, 1]])
assert np.max(np.abs(u - u_law)) < 1e-3 * np.max(np.abs(u_law))
F = np.eye(3)
F[0, 1] = 2e-5
u = primitive_bonds(relax(F)[0], F).mean(axis=0)
u_law = np.array([0, 0, -zeta * a * 2e-5 / 4])
assert np.max(np.abs(u - u_law)) < 1e-3 * abs(u_law[2])

# Finite shear: cubic equation for w = u_z/a, and quadratic error in zeta.
e_big = 0.05


def balance(w):
    return ((ALPHA + BETA) * w / 2 + (ALPHA - BETA) * e_big / 4
            + (ALPHA - BETA) * w * e_big**2 / 2
            + (4 * ALPHA + 12 * BETA) * w**3)


zeta_big = measured_zeta(e_big)
assert abs(zeta_big + 2 * brentq(balance, -.1, .1, xtol=1e-14)/e_big) < 1e-8
ratio = (measured_zeta(.02) - zeta) / (measured_zeta(.01) - zeta)
assert abs(ratio - 4) < 0.1

# Elastic constants from energies.
e_el = 1e-3
F = shear(e_el)
c44 = keating(relax(F)[0], F)[0] / a**3 / (2 * e_el**2) * GPA * 1e0
c44_clamped = keating(a * frac @ F.T, F)[0] / a**3 / (2 * e_el**2) * GPA
to_gpa = NM_TO_EV * GPA / a             # (N/m)/a to GPa
assert abs(c44 / (4*ALPHA*BETA/(ALPHA+BETA)*to_gpa) - 1) < 1e-4
assert abs(c44_clamped / ((ALPHA + BETA)*to_gpa) - 1) < 1e-4
assert abs(c44 / c44_clamped - (1 - zeta**2)) < 1e-4

# sp3 tight binding; orbital order s, x, y, z on anion and then on cation.
ES_A, EP_A, ES_C, EP_C = -8.3, 1.0, -2.7, 3.7
SS, SA_PC, SC_PA, PP_SIGMA, PP_PI = -1.6, 1.9, 2.5, 3.0, -0.8
onsite = np.array([ES_A, EP_A, EP_A, EP_A, ES_C, EP_C, EP_C, EP_C])


def hopping(r, power=2):
    length = np.linalg.norm(r)
    l = r / length
    block = np.zeros((4, 4))
    block[0, 0] = SS
    block[0, 1:] = SA_PC * l
    block[1:, 0] = -SC_PA * l
    block[1:, 1:] = (PP_SIGMA - PP_PI) * np.outer(l, l) + PP_PI * np.eye(3)
    return block * (d0 / length)**power


def hamiltonian(bonds, k=np.zeros(3), power=2, crystal=0.0):
    H = np.diag(onsite).astype(complex)
    for r in bonds:
        H[:4, 4:] += np.exp(1j * k @ r) * hopping(r, power)
    H[4:, :4] = H[:4, 4:].conj().T
    l = bonds / np.linalg.norm(bonds, axis=1)[:, None]
    field = crystal * (l.T @ l - 4 / 3 * np.eye(3))
    H[1:4, 1:4] += field
    H[5:8, 5:8] += field
    return H


def valence(bonds, **options):
    """Gamma energies of the x+y, x-y and z valence states, and the gap."""
    H = hamiltonian(bonds, **options)
    levels = np.linalg.eigvalsh(H)
    found = []
    for sign in (1, -1):
        basis = np.zeros((8, 2))
        basis[1, 0] = basis[5, 1] = 1 / np.sqrt(2)
        basis[2, 0] = basis[6, 1] = sign / np.sqrt(2)
        found.append(np.linalg.eigvalsh(basis.T @ H @ basis)[0])
        assert np.min(np.abs(levels[1:4] - found[-1])) < 1e-10
    return (found[0], found[1], np.sum(levels[1:4]) - sum(found),
            levels[4] - levels[3])


def splitting(bonds, **options):
    plus, minus = valence(bonds, **options)[:2]
    return plus - minus


def bonds_with(e, z):
    return a / 4 * signs @ shear(e).T + np.array([0, 0, -z * a * e / 2])


def n_formula(z, power=2):
    V = 4 / 3 * (PP_SIGMA + 2 * PP_PI)
    R = np.hypot(V, (EP_C - EP_A) / 2)
    A = PP_SIGMA - PP_PI
    return -V / R * 4 * A / 3 * (2 - 2 / 3 * (power + 2) * (1 - z))


for z, power in product((0, .25, zeta, 1), (2, 3)):
    n_num = splitting(bonds_with(1e-4, z), power=power) / 2e-4
    assert abs(n_num - n_formula(z, power)) < 1e-3
zeta_null = brentq(lambda z: splitting(bonds_with(1e-4, z)), 0, 1)
assert abs(zeta_null - 0.25) < 1e-4

# Worked example: relaxation, checks, and transfer of coordinates.
e = 0.005
F = shear(e)
x, iterations, residual = relax(F)
bonds = primitive_bonds(x, F)
u = bonds.mean(axis=0)
zeta_e = -2 * u[2] / (a * e)
zeta_half = measured_zeta(e / 2)
assert abs(zeta_e - zeta) < 1e-4
clamped = bonds_with(e, 0)
lengths = np.linalg.norm(bonds, axis=1)
clamped_lengths = np.linalg.norm(clamped, axis=1)

# Band folding: supercell at Gamma against primitive cell at Gamma and X.
big = np.diag(np.concatenate([np.tile(onsite[:4], 4), np.tile(onsite[4:], 4)]))
for i, j, r in zip(start, end, bond_vectors(x, F)):
    block = hopping(r)
    big[4*i:4*i+4, 4*j:4*j+4] += block
    big[4*j:4*j+4, 4*i:4*i+4] += block.T
folded = []
for m in np.vstack([np.zeros(3), np.eye(3)]):
    k = 2 * np.pi / a * np.linalg.inv(F).T @ m
    folded.extend(np.linalg.eigvalsh(hamiltonian(bonds, k)))
fold_error = np.max(np.abs(np.sort(folded) - np.linalg.eigvalsh(big)))
assert fold_error < 1e-8

top0 = valence(bonds_with(0, 0))
levels = valence(bonds)
split = splitting(bonds)
split_clamped = splitting(clamped)
assert split * split_clamped < 0
F_half = shear(e / 2)
half_bonds = primitive_bonds(relax(F_half)[0], F_half)
n_e, n_half = split / (2 * e), splitting(half_bonds) / e

# Spin-orbit coupling, equal on both atoms.
SO = 0.35
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
LS = sum(np.kron(-1j * levi[k], pauli[k]) for k in range(3))


def spin_levels(b):
    H = np.kron(hamiltonian(b), np.eye(2))
    H[2:8, 2:8] += SO / 3 * LS
    H[10:16, 10:16] += SO / 3 * LS
    return np.linalg.eigvalsh(H)


w = spin_levels(bonds_with(0, 0))
assert abs(w[4] - w[2] - SO) < 1e-9
w = spin_levels(bonds_with(1e-4, zeta))
assert abs((w[6]-w[4]) / (2e-4*abs(n_formula(zeta))/np.sqrt(3)) - 1) < 5e-3
w = spin_levels(bonds)
split_so = w[6] - w[4]

# Screened Coulomb forces between rigid effective charges, by Ewald sums.
Z_EFF, EPS_INF = 2.0, 11.0
coulomb = const.e / (4*np.pi*const.epsilon_0) * 1e9 * Z_EFF**2 / EPS_INF
grid = np.array(list(product(range(-4, 5), repeat=3)), float)
nonzero = np.any(grid != 0, axis=1)


def ewald(F, uz, width=2.8 / a):
    cell = a / 2 * (np.ones((3, 3)) - np.eye(3)) @ F.T
    tau = F @ np.full(3, a / 4) + np.array([0, 0, uz])
    R = grid @ cell
    same = np.linalg.norm(R[nonzero], axis=1)
    other = np.linalg.norm(R + tau, axis=1)
    G = 2 * np.pi * grid[nonzero] @ np.linalg.inv(cell).T
    G2 = np.sum(G * G, axis=1)
    recip = np.sum(np.exp(-G2 / (4*width**2)) / G2 * (1 - np.cos(G @ tau)))
    return (np.sum(erfc(width*same) / same) - np.sum(erfc(width*other)/other)
            + 4*np.pi / abs(np.linalg.det(cell)) * recip
            - 2 * width / np.sqrt(np.pi))


assert abs(ewald(F, u[2]) - ewald(F, u[2], 3.1 / a)) < 1e-8
madelung = -ewald(np.eye(3), 0) * d0
linear = coulomb * ewald(np.eye(3), 0) / (8 * d0**2)


def total_energy(F, uz, charged=True):
    y = a * frac @ F.T
    y[4:, 2] += uz
    energy = keating(y, F)[0] / 4
    if charged:
        r2 = np.sum(bond_vectors(y, F)[:4]**2, axis=1)
        energy += coulomb * ewald(F, uz) + linear * np.sum(r2 - d0**2)
    return energy


size_slope = (total_energy(1.0001*np.eye(3), 0)
              - total_energy(0.9999*np.eye(3), 0)) / 2e-4
assert abs(size_slope) < 1e-4


def vertex_zeta(charged):
    h = 5e-4
    low, mid, high = [total_energy(F, u[2] + s*h, charged) for s in (-1, 0, 1)]
    best = u[2] - h * (high - low) / (2 * (high - 2*mid + low))
    return -2 * best / (a * e)


assert abs(vertex_zeta(False) - zeta_e) < 1e-4
zeta_coulomb = vertex_zeta(True)
zeta_beta = measured_zeta(e, ALPHA, 10.0)

print(f"a = {a:.3f} nm, d0 = {d0:.5f} nm")
print(f"alpha = {ALPHA:.1f} N/m, beta = {BETA:.1f} N/m")
print(f"shear eps_xy = {e:.4f}, engineering shear = {2*e:.4f}")
print(f"Newton steps = {iterations}, largest force = {residual:.1e} eV/nm")
print(f"zeta from formula = {zeta:.6f}")
print(f"zeta from relaxed coordinates = {zeta_e:.6f}")
print(f"zeta at half the shear = {zeta_half:.6f}")
print(f"zeta shift on halving shear = {zeta_half-zeta_e:.2e}")
print(f"zeta at eps_xy = {e_big:.2f}: {zeta_big:.5f}")
print(f"zeta error ratio, shear 0.02 to 0.01 = {ratio:.3f}")
print(f"internal shift u_z = {1e3*u[2]:.4f} pm")
for s, r, q, p in zip(signs, bonds, lengths, clamped_lengths):
    name = "".join("+" if c > 0 else "-" for c in s)
    print(f"bond {name}: ({r[0]:.6f}, {r[1]:.6f}, {r[2]:.6f}) nm")
    print(f"  length relaxed {q:.6f} nm, clamped {p:.6f} nm")
print(f"C44 relaxed = {c44:.2f} GPa, clamped = {c44_clamped:.2f} GPa")
print(f"shear stress C44*gamma = {c44*2*e:.3f} GPa")
print(f"TB on-site s,p anion = {ES_A}, {EP_A} eV")
print(f"TB on-site s,p cation = {ES_C}, {EP_C} eV")
print(f"TB ss, s_a-p_c, s_c-p_a = {SS}, {SA_PC}, {SC_PA} eV")
print(f"TB pp sigma, pp pi = {PP_SIGMA}, {PP_PI} eV")
print(f"Gamma gap unstrained = {top0[3]:.4f} eV")
print(f"Gamma gap strained, relaxed = {levels[3]:.4f} eV")
for name, level in zip(("x+y", "x-y", "z"), levels[:3]):
    print(f"valence {name} shift = {1e3*(level-top0[0]):.3f} meV")
print(f"splitting E(x+y)-E(x-y), relaxed = {1e3*split:.2f} meV")
print(f"same splitting, clamped = {1e3*split_clamped:.2f} meV")
print(f"n from formula: relaxed {n_formula(zeta):.4f} eV")
print(f"n from formula: clamped {n_formula(0):.4f} eV")
print(f"n from bands = {n_e:.4f} eV, half shear {n_half:.4f} eV")
print(f"n shift on halving shear = {n_half-n_e:.2e} eV")
print(f"d = n/sqrt(3) = {n_e/np.sqrt(3):.3f} eV")
print(f"zeta at which splitting vanishes = {zeta_null:.4f}")
print(f"band-folding error = {fold_error:.1e} eV")
print(f"Coulomb: charge {Z_EFF}, screening {EPS_INF}")
print(f"Madelung constant (bond length) = {madelung:.4f}")
print(f"zeta with Coulomb forces = {zeta_coulomb:.4f}")
s_c = splitting(bonds_with(e, zeta_coulomb))
print(f"splitting with Coulomb zeta = {1e3*s_c:.2f} meV")
s_b = splitting(bonds_with(e, zeta_beta))
print(f"beta = 10 N/m: zeta {zeta_beta:.4f}, splitting {1e3*s_b:.2f} meV")
print(f"spin-orbit {SO} eV: top-pair splitting {1e3*split_so:.2f} meV")
s_f = splitting(bonds, crystal=0.5)
print(f"on-site field 0.5 eV: splitting {1e3*s_f:.2f} meV")
s_p = splitting(bonds, power=3)
print(f"hopping exponent 3: splitting {1e3*s_p:.2f} meV")
print(f"kT at 300 K = {1e3*const.k*300/const.e:.2f} meV")
print("all good")
```

Running it gives:

```
a = 0.565 nm, d0 = 0.24465 nm
alpha = 41.0 N/m, beta = 9.0 N/m
shear eps_xy = 0.0050, engineering shear = 0.0100
Newton steps = 3, largest force = 9.5e-13 eV/nm
zeta from formula = 0.640000
zeta from relaxed coordinates = 0.639972
zeta at half the shear = 0.639993
zeta shift on halving shear = 2.10e-05
zeta at eps_xy = 0.05: 0.63722
zeta error ratio, shear 0.02 to 0.01 = 3.995
internal shift u_z = -0.9040 pm
bond --+: (-0.141956, -0.141956, 0.140346) nm
  length relaxed 0.244949 nm, clamped 0.245468 nm
bond -+-: (-0.140544, 0.140544, -0.142154) nm
  length relaxed 0.244362 nm, clamped 0.243837 nm
bond +--: (0.140544, -0.140544, -0.142154) nm
  length relaxed 0.244362 nm, clamped 0.243837 nm
bond +++: (0.141956, 0.141956, 0.140346) nm
  length relaxed 0.244949 nm, clamped 0.245468 nm
C44 relaxed = 52.25 GPa, clamped = 88.50 GPa
shear stress C44*gamma = 0.522 GPa
TB on-site s,p anion = -8.3, 1.0 eV
TB on-site s,p cation = -2.7, 3.7 eV
TB ss, s_a-p_c, s_c-p_a = -1.6, 1.9, 2.5 eV
TB pp sigma, pp pi = 3.0, -0.8 eV
Gamma gap unstrained = 1.4394 eV
Gamma gap strained, relaxed = 1.4179 eV
valence x+y shift = -21.188 meV
valence x-y shift = 21.502 meV
valence z shift = -0.861 meV
splitting E(x+y)-E(x-y), relaxed = -42.69 meV
same splitting, clamped = 27.37 meV
n from formula: relaxed -4.2697 eV
n from formula: clamped 2.7370 eV
n from bands = -4.2690 eV, half shear -4.2695 eV
n shift on halving shear = -5.60e-04 eV
d = n/sqrt(3) = -2.465 eV
zeta at which splitting vanishes = 0.2500
band-folding error = 1.1e-14 eV
Coulomb: charge 2.0, screening 11.0
Madelung constant (bond length) = 1.6381
zeta with Coulomb forces = 0.5978
splitting with Coulomb zeta = -38.07 meV
beta = 10 N/m: zeta 0.6078, splitting -39.17 meV
spin-orbit 0.35 eV: top-pair splitting 24.71 meV
on-site field 0.5 eV: splitting -32.56 meV
hopping exponent 3: splitting -32.84 meV
kT at 300 K = 25.85 meV
all good
```
